# Axisymmetric Helicon Fields in a Uniform Cylinder and the Wall Condition

## What the wall condition decides

A code that knows the density, magnetic field and frequency of a helicon source still cannot give its axial wavelength until the transverse wavenumber \(T\) is fixed. Setting \(T=0\), as for a plane wave along the magnetic field, gives 15.2 cm for the source worked out below. The lowest axisymmetric mode of the same plasma in a conducting tube has a wavelength of 29.2 cm. An antenna sized from the first number would be about half the intended length.

The missing information is the radial magnetic field at the wall. For a uniform plasma of radius \(a\), requiring it to vanish gives

\[
J_1(Ta)=0,\qquad Ta>0,
\]

so that \(Ta=3.8317,\ 7.0156,\ 10.1735,\ldots\) The root \(Ta=0\) is not a mode, and a root finder must be kept away from it.

## Model and conventions

The static field is \(\mathbf B_0=B_0\hat{\mathbf z}\), with \(B_0>0\). The electron density \(n\) is uniform for \(r<a\), and the electron charge is \(-e\), with \(e>0\). Wave quantities are small, do not depend on the azimuth (\(m=0\)), and vary as \(e^{i(kz-\omega t)}\) with real \(\omega>0\) and \(k>0\). Physical fields are real parts. SI units are used in the formulas.

The electrons have no inertia, pressure or collisions, the ions do not move, and the displacement current is dropped. There is no steady current or flow. The effects of inertia, collisions, ion motion and displacement current are estimated for the example further on.

## From force balance to a single curl equation

With no inertia, the electric and magnetic forces on the electrons balance:

\[
0=-en(\mathbf E+\mathbf v\times\mathbf B_0).
\]

Only electrons carry current, so \(\mathbf J=-en\mathbf v\). Substituting \(\mathbf v=-\mathbf J/(en)\) gives

\[
\mathbf E=\frac{\mathbf J\times\mathbf B_0}{en}. \tag{1}
\]

Two consequences are immediate. The axial field \(E_z\) is zero, and \(\mathbf J\cdot\mathbf E=0\) at every instant. The ideal model therefore gives the wave pattern but no heating.

Faraday's law is \(\nabla\times\mathbf E=-\partial\mathbf B/\partial t=i\omega\mathbf B\). To take the curl of (1), use

\[
\nabla\times(\mathbf J\times\mathbf B_0)
=\mathbf J(\nabla\cdot\mathbf B_0)-\mathbf B_0(\nabla\cdot\mathbf J)
+(\mathbf B_0\cdot\nabla)\mathbf J-(\mathbf J\cdot\nabla)\mathbf B_0 .
\]

The first and last terms vanish because \(\mathbf B_0\) is uniform. The second vanishes because Ampère's law without displacement current, \(\nabla\times\mathbf B=\mu_0\mathbf J\), makes \(\nabla\cdot\mathbf J=0\). The third is \(B_0\,\partial\mathbf J/\partial z=ikB_0\mathbf J\). Since \(n\) is uniform, it passes through the curl, and

\[
i\omega\mathbf B=\frac{ikB_0}{en}\mathbf J
\quad\Longrightarrow\quad
\mathbf J=\frac{en\omega}{kB_0}\mathbf B. \tag{2}
\]

The wave current is parallel to the wave magnetic field. Ampère's law turns this into

\[
\nabla\times\mathbf B=\alpha\mathbf B,\qquad
\alpha=\frac{G}{k},\qquad
G=\frac{\mu_0en\omega}{B_0}. \tag{3}
\]

## The radial fields

For \(m=0\), the three components of (3) are

\[
-ikB_\theta=\alpha B_r, \tag{4}
\]
\[
ikB_r-B_z'=\alpha B_\theta, \tag{5}
\]
\[
\frac1r(rB_\theta)'=\alpha B_z, \tag{6}
\]

where a prime means \(d/dr\). Equation (4) gives \(B_r=-ikB_\theta/\alpha\). Inserting this in (5), with \(ik(-ik)=k^2\), gives

\[
\frac{k^2}{\alpha}B_\theta-B_z'=\alpha B_\theta
\quad\Longrightarrow\quad
B_z'=-\frac{\alpha^2-k^2}{\alpha}B_\theta .
\]

Define \(T^2=\alpha^2-k^2\). When \(T^2\ne0\),

\[
B_\theta=-\frac{\alpha}{T^2}B_z',\qquad
B_r=\frac{ik}{T^2}B_z'. \tag{7}
\]

Putting this \(B_\theta\) into (6) and dividing by \(-\alpha/T^2\) leaves Bessel's equation of order zero:

\[
\frac1r(rB_z')'+T^2B_z=0. \tag{8}
\]

Take \(T>0\) first. The two solutions are \(J_0(Tr)\) and \(Y_0(Tr)\). The second diverges logarithmically on the axis, and its derivative would give \(B_\theta\) and \(B_r\) growing as \(1/r\). These would need a line current and a line source of magnetic flux on the axis, so \(Y_0\) is excluded. With \(J_0'(x)=-J_1(x)\), the remaining solution has \(B_z'=-CTJ_1(Tr)\), and (7) becomes

\[
B_z=CJ_0(Tr),\quad
B_\theta=\frac{\alpha}{T}CJ_1(Tr),\quad
B_r=-\frac{ik}{T}CJ_1(Tr). \tag{9}
\]

The common factor \(e^{i(kz-\omega t)}\) is understood, and \(C\) is the axial wave field on the axis.

The electric field follows from (1) and (2), which together give \(\mathbf E=(\omega/kB_0)\,\mathbf B\times\mathbf B_0\). Since \(\mathbf B\times\hat{\mathbf z}=B_\theta\hat{\mathbf r}-B_r\hat{\boldsymbol\theta}\),

\[
E_r=\frac{\omega}{k}B_\theta,\qquad
E_\theta=-\frac{\omega}{k}B_r,\qquad E_z=0. \tag{10}
\]

These fields were tested in Cartesian coordinates with the example's parameters. At three points away from the axis, current and electric field were built from finite-difference curls. Faraday's law then held to a relative error of \(1.6\times10^{-9}\) or better.

## The wall selects T

At a perfectly conducting wall touching the plasma, the tangential electric field vanishes. The component \(E_z\) is already zero. By (10), \(E_\theta(a)=0\) is the same as \(B_r(a)=0\), so

\[
-\frac{ik}{T}CJ_1(Ta)=0. \tag{11}
\]

Neither \(k\) nor \(C\) is zero for a propagating wave, hence \(J_1(Ta)=0\). Conversely, any positive root makes (9) a nonzero field that satisfies the wall condition.

The other values of \(T^2\) must still be ruled out. Because \(k\) and \(\omega\) are real, \(T^2\) is real, which leaves two cases.

**Zero transverse wavenumber.** If \(T=0\), then \(\alpha=k\). Equation (4) gives \(B_r=-iB_\theta\), and (5) reduces to \(B_z'=0\), so \(B_z=C\). Integrating (6) with a finite field on the axis gives \(B_\theta=kCr/2\), and therefore \(B_r=-ikCr/2\). This vanishes at \(r=a\) only if \(C=0\), and then there is no wave.

**Negative \(T^2\).** If \(T^2=-\kappa^2\) with \(\kappa>0\), the regular solution of (8) is \(B_z=CI_0(\kappa r)\). Equation (7) gives \(B_r=-ikCI_1(\kappa r)/\kappa\). The power series of \(I_1(x)\) has only positive terms for \(x>0\), so it has no positive zero. Again \(C=0\).

In numerical work it is safer to seek the zeros of \(J_1(Ta)/T\), the combination that appears in (11). It tends to \(a/2\) as \(T\to0\), so the false root is absent.

The condition was also tested without Bessel functions. The radial equations were put on a grid of 200 intervals, with \(B_r=0\) at the axis and wall, and solved as a matrix eigenproblem for \(\omega\) at fixed \(k\). The three lowest positive frequencies gave \(Ta=3.8316,\ 7.0152,\ 10.1724\). The largest departure from the zeros of \(J_1\) is about 0.01%, relative to the zero.

## What the condition means

Integrating \(\nabla\cdot\mathbf B=0\), which reads \((rB_r)'/r+ikB_z=0\), from axis to wall gives

\[
aB_r(a)=-ik\int_0^aB_z\,r\,dr .
\]

Thus \(B_r(a)=0\) means that no net axial wave flux passes through a cross-section. Flux going forward in the core returns in the outer plasma. By (2), the axial current also closes inside the plasma, which is why \(B_\theta(a)=0\) as well.

The axial field does not vanish at the wall. There is no wave field inside a perfect conductor, so the jump in \(B_z\) needs a surface current. With the normal pointing from wall to plasma,

\[
\mathbf K=\frac{-\hat{\mathbf r}\times B_z(a)\hat{\mathbf z}}{\mu_0}
=\frac{B_z(a)}{\mu_0}\hat{\boldsymbol\theta}.
\]

Imposing \(B_z(a)=0\) instead would select \(J_0(Ta)=0\). That choice leaves \(E_\theta\) nonzero at the conductor and gives a wavelength of 20.8 cm in the example instead of 29.2 cm.

An insulating wall stops the radial current. In the inertialess model \(\mathbf J\) is parallel to \(\mathbf B\), so \(J_r(a)=0\) formally gives the same roots. The matching is less complete, however. In a vacuum region extending to infinity, the decaying field has \(B_z\propto K_0(kr)\) and \(B_r\propto K_1(kr)\) with a common amplitude. Continuity of \(B_r\) makes that amplitude zero, while \(B_z\) just inside the plasma is not zero. A thin current layer must carry the jump, and the inertialess model does not resolve it. With electron inertia this layer also carries radial current, and the roots then move by an amount of order one, as shown after (16). The condition \(J_1(Ta)=0\) is therefore reliable only when a conductor lies at or very near the plasma edge.

## Wavelength and limiting cases

Combining \(\alpha=G/k\) with \(\alpha^2=T^2+k^2\) gives

\[
k^2(k^2+T^2)=G^2,\qquad
\omega=\frac{B_0k\sqrt{k^2+T^2}}{\mu_0en}. \tag{12}
\]

At fixed frequency this is a quadratic in \(k^2\). Its positive root is

\[
k^2=\frac{-T^2+\sqrt{T^4+4G^2}}2
=\frac{2G^2}{T^2+\sqrt{T^4+4G^2}}. \tag{13}
\]

The second form comes from multiplying numerator and denominator by \(T^2+\sqrt{T^4+4G^2}\). It avoids subtracting nearly equal numbers when \(G\ll T^2\).

In that limit the wave is long compared with the radius, and \(k\simeq G/T\). The wavelength is then \(2\pi TB_0/(\mu_0en\omega)\): at fixed radius and mode it rises with \(B_0\) and falls with density and frequency. In the opposite limit, \(G\gg T^2\), the radius drops out and \(k\simeq\sqrt G\). This is the plane wave along the field used in the opening comparison.

## Worked example

Take a 13.56 MHz source with \(a=5.0\) cm, \(B_0=100\) mT and \(n=1.0\times10^{13}\ \mathrm{cm^{-3}}\). The angular frequency is \(8.520\times10^7\) rad/s, and (3) gives \(G=0.17154\ \mathrm{cm^{-2}}\). For the first radial mode,

\[
T=\frac{3.8317}{5.0\ \mathrm{cm}}=0.7663\ \mathrm{cm^{-1}},
\]
\[
k^2=\frac{2(0.17154)^2}{0.5873+\sqrt{0.3449+0.1177}}\ \mathrm{cm^{-2}}
=0.0464\ \mathrm{cm^{-2}} .
\]

Hence \(k=0.2155\ \mathrm{cm^{-1}}\), and the wavelength is \(2\pi/k=29.2\) cm. The long-wave estimate \(G/T=0.224\ \mathrm{cm^{-1}}\) is 4% above this \(k\). With all source parameters held fixed, the second and third radial modes have wavelengths of 51.6 and 74.6 cm: finer radial structure goes with a longer axial wave.

For real \(C>0\) and \(\phi=kz-\omega t\), the real part of \(-ie^{i\phi}\) is \(\sin\phi\). The real electric field is therefore

\[
E_r=\frac{\omega\alpha}{kT}CJ_1(Tr)\cos\phi,\qquad
E_\theta=-\frac{\omega}{T}CJ_1(Tr)\sin\phi .
\]

At a fixed time the field changes from purely radial to purely azimuthal over a quarter wavelength, here 7.3 cm. The ratio of the two amplitudes is \(\alpha/k=0.7961/0.2155=3.69\).

Choose \(C=0.10\) mT; all wave fields scale with it. The transverse fields peak at \(r=2.40\) cm, where \(J_1=0.5819\). There

\[
|B_r|=\frac{0.2155}{0.7663}(0.10\ \mathrm{mT})(0.5819)=0.0164\ \mathrm{mT},
\]

while \(|B_\theta|=0.0604\) mT, \(|E_r|=2.39\) V/cm and \(|E_\theta|=0.65\) V/cm. The axial field reverses at 3.14 cm and reaches \(-0.0403\) mT at the wall, in phase with a surface current of \(-0.32\) A/cm.

## Electron inertia and collisions

With electron mass \(m_e\) and collision frequency \(\nu\), the force balance becomes

\[
-i\omega m_e\mathbf v=-e(\mathbf E+\mathbf v\times\mathbf B_0)-m_e\nu\mathbf v,
\]
\[
\mathbf E=\frac{\mathbf J\times\mathbf B_0}{en}
+\frac{m_e(\nu-i\omega)}{e^2n}\mathbf J .
\]

Take the curl, use Ampère's law for \(\mathbf J\), and multiply by \(-i\mu_0en/B_0\). With \(\omega_c=eB_0/m_e\), a field obeying \(\nabla\times\mathbf B=\beta\mathbf B\) then requires

\[
\gamma\beta^2-k\beta+G=0,\qquad
\gamma=\frac{\omega+i\nu}{\omega_c}. \tag{14}
\]

For small \(\gamma\), one root is close to \(G/k=\alpha\). The other is near \(k/\gamma\) and describes a wave of much finer radial structure. Let \(T_j^2=\beta_j^2-k^2\). At a conducting wall both waves are needed, because \(E_z\) is now proportional to \(J_z\), hence to \(\beta B_z\). The conditions \(E_\theta=0\) and \(E_z=0\) are

\[
\sum_{j=1}^2\frac{C_jJ_1(T_ja)}{T_j}=0,\qquad
\sum_{j=1}^2\beta_jC_jJ_0(T_ja)=0 .
\]

Eliminating \(C_2\) gives

\[
\frac{J_1(T_1a)}{T_1}=
\frac{\beta_1}{\beta_2}\,
\frac{J_0(T_1a)J_1(T_2a)}{T_2J_0(T_2a)} . \tag{15}
\]

For the rough plasma values of 3 eV, 5 mTorr and 400 K, with an assumed electron-neutral rate of \(10^{-7}\ \mathrm{cm^3/s}\), the collision frequencies are about \(5.7\times10^7\ \mathrm{s^{-1}}\) with ions (from the Coulomb collision formula in the program) and \(1.2\times10^7\ \mathrm{s^{-1}}\) with neutrals, or \(0.81\omega\) in total. With fixed ions the roots have magnitudes 0.797 and 34.6 \(\mathrm{cm^{-1}}\). Collisions give \(T_2a\) a large imaginary part, so \(|J_1(T_2a)/J_0(T_2a)|\) is close to one. Equation (15) then moves \(T_1a\) by only about \(5\times10^{-4}\), and the wall condition survives well at a conductor touching the plasma.

The main change in \(k\) comes from (14). Hold \(T\) fixed and write \(k\beta=G+\gamma\beta^2\), with \(\beta=\sqrt{k^2+T^2}\). Since \(d(k\beta)/dk=\beta+k^2/\beta\), the first-order shift is

\[
\delta k\simeq\frac{\gamma\alpha^3}{\alpha^2+k^2}. \tag{16}
\]

With \(\omega/\omega_c=0.00484\), its real part is \(0.0036\ \mathrm{cm^{-1}}\), or 1.7% of \(k\). Solving (14) and (15) together gives the same 1.7% and an amplitude damping length of about 3.4 m, or roughly twelve wavelengths. This length depends on the collision model: reducing the electron-ion friction along \(\mathbf B_0\) by the low-frequency factor 0.51 raises it to 4.2 m and leaves the 1.7% unchanged.

An insulating wall with unbounded vacuum outside behaves differently. There \(J_r(a)=0\), and \(B_r\) and \(B_z\) match the vacuum field, for which \(B_z/B_r=-iK_0(ka)/K_1(ka)\):

\[
\sum_{j=1}^2\frac{\beta_jC_jJ_1(T_ja)}{T_j}=0,\qquad
\sum_{j=1}^2C_jJ_0(T_ja)=-k\frac{K_0(ka)}{K_1(ka)}\sum_{j=1}^2\frac{C_jJ_1(T_ja)}{T_j}.
\]

Eliminating \(C_2\) gives

\[
\frac{J_0(T_1a)}{J_1(T_1a)}=\frac{\beta_1T_2}{\beta_2T_1}\frac{J_0(T_2a)}{J_1(T_2a)}
-\frac{k}{T_1}\frac{K_0(ka)}{K_1(ka)}\left(1-\frac{\beta_1}{\beta_2}\right).
\]

The ratio \(T_2/\beta_2\) is close to one, and collisions keep \(|J_0(T_2a)/J_1(T_2a)|\) close to one. The right side therefore stays finite as \(\gamma\to0\) at fixed \(\nu/\omega\), so \(J_1(T_1a)\) does not vanish. For the example the lowest root is \(T_1a\approx3.08-0.71i\), with a wavelength of 24.6 cm and a damping length of 22 cm. With the ions still fixed, electrons ten times lighter would give almost the same values, 24.9 cm and 23 cm. A conductor outside the insulator at radius \(1.1a\) gives 26.8 cm and 1.2 m, and the root returns to 3.83 as the gap closes; a gap of \(0.02a\) already shortens the wavelength from 28.7 to 28.2 cm. These values assume fixed ions and a single collision frequency, and this root depends on the second wave at order one. For unbounded vacuum, mobile ions of 40 u change the result to 25.4 cm and 14 cm. Also reducing the electron-ion friction along \(\mathbf B_0\) by the low-frequency factor 0.51 gives 23.3 cm and 13 cm.

The relative size of the inertia term in (14) is \((\omega/\omega_c)\alpha/k\). For long waves \(\alpha/k\simeq T^2/G\), and this becomes \(m_eT^2/(\mu_0e^2n)\). The magnetic field has cancelled, so raising \(B_0\) does not rescue the approximation at low density. The long-wave estimate is 0.017 here and would be 0.17 at \(10^{12}\ \mathrm{cm^{-3}}\) with the same radius and mode. There the two-wave equations are needed, and ion motion must be added to them: the inertialess estimate of the ratio of ion to electron radial current derived below is 0.10 at that density and about 0.39 if \(B_0\) is doubled, and the two-wave solution with mobile ions gives about 0.08 and 0.34 at \(r=0.48a\).

## Density profile and other omissions

If \(n\) depends on radius, it no longer passes through the curl of (1), and (2) fails. The condition \(B_r(a)=0\) still holds at a conductor, but it no longer reduces to \(J_1(Ta)=0\). The radial equations were solved numerically for

\[
n(r)=\bar n\,\frac{1-0.8r^2/a^2}{0.6},
\]

whose cross-sectional mean is \(\bar n\) and whose edge density is one fifth of the central density. With \(\bar n\), frequency, radius and \(B_0\) unchanged, \(k\) rises by 26% to \(0.271\ \mathrm{cm^{-1}}\), and the wavelength falls to 23.2 cm.

At a conducting wall, ion motion is a smaller effect. For \(\omega\) well above the ion cyclotron frequency \(\Omega_i\), an ion of mass \(M\) has \(v_r=ieE_r/(M\omega)\), while (1) gives an electron current of magnitude \(en|E_\theta|/B_0\). The ratio of radial currents is \((\Omega_i/\omega)(\alpha/k)\), or 1.0% for a singly charged ion of 40 u, which lowers \(k\) by about 0.5%. The second wave is more sensitive: \(\omega\) is only 1.3 times the lower hybrid frequency \(\sqrt{\Omega_i\omega_c}\), and mobile ions raise its root from 34.6 to about 41 \(\mathrm{cm^{-1}}\). At an insulating wall, where the second wave enters the root at order one, ions therefore change \(k\) by about 3% and shorten the damping length by about a third. For the helicon wave, the same comparison for the displacement current gives \(\epsilon_0\omega B_0\alpha/(enk)=1.7\times10^{-4}\). For the second wave the ratio is about 1%; at the insulating wall this lengthens the damping length by about 1% and changes \(k\) by less than 0.1%.

The phase speed is 3.85 times the electron thermal speed \(\sqrt{2k_BT_e/m_e}\). In a Maxwellian, the density of electrons moving with the wave is reduced from its peak by \(e^{-3.85^2}\simeq4\times10^{-7}\). These values are for the 29.2 cm wave. A wavelength of 21 cm, as for the chosen profile with an insulating wall, lowers the ratio to about 2.75 and raises the factor to \(5\times10^{-4}\). If that speed ratio approached one, the cold-electron model would fail.

## Use for a real source

The example uses rough parameters for a dense radio-frequency helicon source. Real plasmas are nonuniform and finite in length, and this root condition does not apply to an antenna that drives \(m=1\) fields. Among the effects sized here, the density profile and the kind of wall matter most: 26% in \(k\) for the chosen profile and 15 to 25%, depending on the ion and collision model, for an insulating wall with unbounded vacuum outside a uniform plasma (about 11% when the chosen profile is also present), against under 2% for inertia at a conducting wall. The 29 cm wavelength is thus a starting value for an \(m=0\) antenna, to be corrected with a measured or computed profile and with the actual gap between plasma and conductor. With a conductor at the plasma edge the damping length is about 3 to 4 m for uniform density and about 2.4 to 3 m for the chosen profile, so waves reflected from the ends of a shorter plasma can be strong, and the single travelling wave used here may then need a reflected partner. With an insulating wall and a wide vacuum gap, the uniform model gives a damping length between about half a wavelength and one wavelength, and reflections are much weaker. This strong damping depends on the sharp density step at the wall. With the chosen profile, and an electron-ion collision frequency that follows the local density, the same wall gives a wavelength of 20.8 cm and a damping length of about 1.0 m with fixed ions or 0.75 m with mobile ions, roughly four to five wavelengths, so reflections can again matter. The numerical output below covers the conducting wall with fixed ions and a single collision frequency; the values for an insulating wall, a gap, mobile ions, reduced parallel friction and a density profile combined with inertia are not part of it.

## Computed values

```
radius a = 5.0 cm
static field B0 = 100 mT
density n = 1.0e+13 cm^-3
frequency = 13.56 MHz
axial wave field on axis C = 0.10 mT
omega = 8.5200e+07 rad/s
G = mu0 e n omega/B0 = 0.17154 cm^-2
zeros of J1: 3.8317, 7.0156, 10.1735
T a from matrix: 3.8316, 7.0152, 10.1724
worst relative error in Faraday law = 1.6e-09
net flux / core flux = 2.0e-17
T = 0.7663 cm^-1
k = 0.2155 cm^-1
alpha = 0.7961 cm^-1
wavelength = 29.16 cm
quarter wavelength = 7.29 cm
alpha/k = 3.694
radial mode 1: k = 0.2155 cm^-1, wavelength = 29.16 cm
radial mode 2: k = 0.1218 cm^-1, wavelength = 51.59 cm
radial mode 3: k = 0.0842 cm^-1, wavelength = 74.59 cm
radius where Bz reverses = 3.138 cm
radius of peak Br and Btheta = 2.403 cm
peak J1 = 0.5819
peak Br = 0.0164 mT
peak Btheta = 0.0604 mT
Bz at wall = -0.0403 mT
wall surface current = -0.321 A/cm
peak Er = 2.390 V/cm
peak Etheta = 0.647 V/cm
electron temperature = 3.0 eV
gas pressure = 5.0 mTorr
gas temperature = 400 K
electron-neutral rate = 1.0e-07 cm^3/s
ion mass = 40 u
Coulomb logarithm = 10.14
electron-ion collision frequency = 5.67e+07 s^-1
electron-neutral collision frequency = 1.21e+07 s^-1
omega/omega_c = 0.00484
nu/omega = 0.808
with inertia and collisions: Re k = 0.2191 cm^-1
shift of Re k = 1.66 %
amplitude damping length = 343 cm
helicon root |beta1| = 0.7971 cm^-1
second root |beta2| = 34.56 cm^-1
parabolic profile edge/centre density = 0.2
parabolic profile k = 0.2710 cm^-1
profile shift of k = 25.8 %
ion/electron radial current = 0.0105
displacement/electron radial current = 1.7e-04
phase speed = 3.954e+08 cm/s
phase speed / thermal speed = 3.85
```
